# Precursor Reaction or Desorption: When Heating Suppresses Nucleation on Inert Planes

To calculate the first precursor pulse in dielectric growth on a two-dimensional channel, one must choose the surface temperature. If too few nuclei form, should the next run be hotter or colder? Heating speeds up the surface reaction, but it also shortens the time a weakly held molecule spends on the surface. The answer depends on two barriers and, when the surface is crowded, on the arrival rate.

## One molecule in one well

A molecule has been trapped in a physisorption well on an inert plane. It can desorb or react irreversibly, with rates

\[
k_d=\nu_d e^{-E_d/kT},\qquad k_r=\nu_r e^{-E_r/kT}.
\]

Both barriers are positive and measured from the bottom of the well, and the prefactors \(\nu_d,\nu_r\) are taken as independent of temperature. With \(K=k_d+k_r\), the probability \(S\) of still being in the well obeys \(\dot S=-KS\), so \(S=e^{-Kt}\). The reaction probability is the reaction rate integrated over the surviving population:

\[
P=\int_0^\infty k_r e^{-Kt}\,dt=\frac{k_r}{k_r+k_d}
=\frac{1}{1+(\nu_d/\nu_r)\,e^{-(E_d-E_r)/kT}} .
\]

To find its temperature dependence, use \(d k_i/dT=k_iE_i/(kT^2)\) for each rate. Since \(\ln P=\ln k_r-\ln K\),

\[
kT^2\frac{d\ln P}{dT}=E_r-\frac{k_rE_r+k_dE_d}{K}
=\frac{k_d(E_r-E_d)}{K}=(1-P)(E_r-E_d).
\]

Heating therefore lowers \(P\) when \(E_r<E_d\) and raises it when \(E_r>E_d\). If desorption has no barrier beyond the well depth, \(E_r-E_d\) is the height of the reaction's transition state above the gas level. A transition state below that level favours a cold surface.

The limits agree with this. For \(E_r=E_d\), \(P\) is the constant \(\nu_r/(\nu_r+\nu_d)\). For \(E_r<E_d\), \(P\) tends to 1 as \(T\to0\) and falls towards the same constant as \(T\to\infty\).

The example has \(E_d=0.65\) eV and \(\nu_d=10^{15}\) s\(^{-1}\). Channel A, standing for an activated plane, has \(E_A=0.40\) eV and \(\nu_A=10^8\) s\(^{-1}\). Channel B, standing for a bare plane, has \(E_B=1.00\) eV and \(\nu_B=10^{13}\) s\(^{-1}\). At 400 K,

\[
P_A=\frac{912.5}{6.462\times10^6+912.5}=1.41\times10^{-4}.
\]

Between 300 and 400 K, \(P_A\) falls from \(1.58\times10^{-3}\) to this value, while \(P_B\) rises from \(1.32\times10^{-8}\) to \(3.89\times10^{-7}\). The barrier difference fixes the direction of change, not the size of \(P\). Channel A is improbable at 300 K despite its low barrier because its prefactor is \(10^7\) times smaller than that of desorption. Its probability reaches one half at \(kT=0.25\ \text{eV}/\ln10^7\), or about 180 K.

## A finite observation time

The result above lets every molecule finish its stay. If only a time \(\tau\) is available, the upper limit of the integral becomes \(\tau\):

\[
P_\tau=\frac{k_r}{K}\left(1-e^{-K\tau}\right).
\]

Define the rate-weighted barrier \(\bar E=(k_rE_r+k_dE_d)/K\) and \(x=K\tau\). Because \(dx/dT=x\bar E/(kT^2)\), the last factor contributes

\[
kT^2\frac{d}{dT}\ln(1-e^{-x})=\frac{xe^{-x}}{1-e^{-x}}\bar E=g\bar E,
\qquad g=\frac{x}{e^x-1}.
\]

Adding this to the slope \(E_r-\bar E\) of \(\ln P\) gives

\[
kT^2\frac{d\ln P_\tau}{dT}=E_r-\bar E(1-g).
\]

For a short window, \(g\to1\) and the slope becomes \(E_r\). This is right, because then \(P_\tau\simeq k_r\tau\): few molecules have had time to do anything, and heating promotes reaction even if \(E_r<E_d\). For a long window, \(g\to0\) and the earlier result returns.

The number of sign changes follows from two monotonic factors. With weights \(w_i=k_i/K\), one has \(dw_i/dT=w_i(E_i-\bar E)/(kT^2)\), and hence

\[
\frac{d\bar E}{dT}=\frac{1}{kT^2}\sum_i w_i(E_i-\bar E)^2\ge0 .
\]

Also, \(g\) decreases with \(x\), because the numerator of its derivative, \(e^x-1-xe^x\), vanishes at \(x=0\) and has derivative \(-xe^x<0\). Since \(x\) rises with temperature, \(\bar E(1-g)\) rises from zero and can cross \(E_r\) at most once. For \(E_r<E_d\) it does cross if \((\nu_r+\nu_d)\tau\) is large enough. For \(E_r\ge E_d\), \(\bar E\le E_r\) and \(g>0\), so it never does.

For channel A and a 5 s window the maximum is at 211 K, where \(P_\tau=0.069\). At 400 K the mean stay is \(1/K\simeq0.15\) μs, so a window of seconds is effectively infinite.

## A surface under dose

During a pulse, molecules keep arriving and may find cells occupied. Let each identical cell hold at most one molecule, and let each reaction create one nucleus that stays inert for the rest of the pulse. An empty cell traps molecules at the rate

\[
F=\frac{\alpha p}{N_0\sqrt{2\pi m k_{\rm B}T_g}},
\]

where \(\alpha\) is the trapping probability, \(p\) the pressure, \(N_0\) the number of cells per area, \(m\) the molecular mass and \(T_g\) the gas temperature. In this formula \(k_{\rm B}\) is in SI units; elsewhere the same constant is written \(k\) and used in eV/K. Both \(\alpha\) and \(T_g\) are held fixed as the surface temperature changes.

The example uses 0.010 Torr, 72 u, \(T_g=300\) K, \(\alpha=1\) and 3 cells per nm\(^2\). The impingement flux is \(2.39\times10^4\) nm\(^{-2}\) s\(^{-1}\), and division by 3 nm\(^{-2}\) gives \(F=7967\) s\(^{-1}\).

Let \(e\) and \(o\) be the probabilities that a cell is empty or occupied by an unreacted molecule. Then

\[
\dot e=-Fe+k_do,\qquad \dot o=Fe-Ko,
\]

and the reacted fraction is \(X=1-e-o\). Solutions proportional to \(e^{-\lambda t}\) require \((F-\lambda)(K-\lambda)-Fk_d=0\). Using \(K-k_d=k_r\),

\[
\lambda^2-(F+K)\lambda+Fk_r=0 .
\]

The discriminant is \((F-K)^2+4Fk_d>0\), so the roots \(\lambda_+>\lambda_-\) are real and distinct. An initially empty cell has \(1-X=1\) and \(\dot X=k_ro=0\) at \(t=0\). Writing \(1-X=ae^{-\lambda_-t}+be^{-\lambda_+t}\), these conditions are \(a+b=1\) and \(a\lambda_-+b\lambda_+=0\). Solving them gives

\[
X=1-\frac{\lambda_+e^{-\lambda_-t}-\lambda_-e^{-\lambda_+t}}{\lambda_+-\lambda_-}.
\]

The mean time to react is the integral of the unreacted probability:

\[
\int_0^\infty(1-X)\,dt
=\frac{\lambda_+/\lambda_- -\lambda_-/\lambda_+}{\lambda_+-\lambda_-}
=\frac{\lambda_++\lambda_-}{\lambda_+\lambda_-}
=\frac{F+K}{Fk_r}.
\]

The last step uses the sum and product of the roots. The inverse of this time is the nucleation rate per cell,

\[
\kappa=\frac{Fk_r}{F+K}.
\]

For \(F\ll K\), \(\kappa\simeq FP\): trapping attempts times reaction probability. For \(F\gg K\), \(\kappa\simeq k_r\): the cell is nearly always full, and extra arrivals do not help.

If \(\kappa\ll F+K\), then \(\lambda_+\simeq F+K\) and \(\lambda_-\simeq\kappa\). Once \((F+K)t\gg1\), the initial filling is also over and

\[
X\simeq1-e^{-\kappa t}.
\]

In the same regime, the occupied fraction of the unreacted cells follows from \(F(1-\theta)=K\theta\), so \(\theta=F/(F+K)\) and \(\kappa=k_r\theta\). For channel A at 400 K, \(\kappa=912.5\times1.231\times10^{-3}=1.12\) s\(^{-1}\). A 0.050 s pulse then gives \(X\simeq1-e^{-0.0562}=0.055\), in agreement with the full two-exponential result, 0.0546.

## The temperature criterion under dose

Differentiate \(\ln\kappa=\ln F+\ln k_r-\ln(F+K)\) at fixed \(F\):

\[
\begin{aligned}
kT^2\frac{d\ln\kappa}{dT}
&=E_r-\frac{k_rE_r+k_dE_d}{F+K}\\
&=\frac{FE_r-k_d(E_d-E_r)}{F+K}.
\end{aligned}
\]

The terms \(k_rE_r\) cancel when the fractions are combined. Within this model, heating slows nucleation if and only if

\[
k_d(E_d-E_r)>FE_r .
\]

Thus \(E_r<E_d\) is necessary but not sufficient. On a crowded surface \(\theta\) is near 1, so heating first raises \(\kappa=k_r\theta\) through \(k_r\). Suppression begins once \(\theta\) falls proportionally faster than \(k_r\) rises. As \(F\to0\), the condition reduces to \(E_r<E_d\). In the borderline case \(E_r=E_d\), \(P\) does not depend on temperature, yet \(\kappa\) rises with heating at any finite \(F\).

For \(E_r<E_d\), setting the two sides equal gives

\[
T^*=\frac{E_d}{k\ln\!\left[\nu_d(E_d-E_r)/(FE_r)\right]},
\]

provided the logarithm is positive. Since \(k_d\) rises with temperature, the slope changes from positive to negative here, and \(T^*\) is a maximum of \(\kappa\). The reaction prefactor does not appear: it changes how many nuclei form, but not the temperature at which \(\kappa\) peaks.

For channel A,

\[
\frac{\nu_d(E_d-E_A)}{FE_A}
=\frac{10^{15}\times0.25}{7967\times0.40}=7.84\times10^{10}.
\]

Its logarithm is 25.09, so \(kT^*=0.65/25.09=0.0259\) eV and \(T^*=300.7\) K. Maximizing the reacted fraction after the actual pulse also gives 300.7 K. At the optimum \(k_d=FE_A/(E_d-E_A)\), and neglecting \(k_r\) beside \(k_d\) gives \(\theta\simeq(E_d-E_A)/E_d=0.385\). The computed value is 0.384.

Above this temperature the loss is large: \(X_A\) falls from 0.316 at 300 K to 0.144 at 350 K, 0.055 at 400 K and 0.013 at 500 K. Ten times the pressure lowers the logarithm by \(\ln10\) and moves the optimum to 331 K. A higher arrival rate therefore extends the range in which heating helps.

The slope expression is an apparent activation energy. At 400 K it is \(-0.249\) eV for A, close to \(E_A-E_d=-0.25\) eV, and \(+0.351\) eV for B, close to \(E_B-E_d=0.35\) eV. Channel B has \(E_r>E_d\), so its slope is positive at every temperature.

A long pulse can hide these trends. From \(X\simeq1-e^{-\kappa t}\),

\[
\frac{dX}{dT}=t\,e^{-\kappa t}\frac{d\kappa}{dT}.
\]

The sign is that of \(d\kappa/dT\), but the factor \(e^{-\kappa t}\) makes the change small once most cells have reacted. A temperature series intended to find the sign should use unsaturated pulses.

## Two reaction channels on the same cell

If both reactions are possible in each cell, \(k_r=k_A+k_B\). Differentiating this sum replaces \(E_r\) by

\[
\varepsilon_r=\frac{k_AE_A+k_BE_B}{k_A+k_B}.
\]

The dose criterion becomes \(k_d(E_d-\varepsilon_r)>F\varepsilon_r\). By the variance argument used for \(\bar E\), \(\varepsilon_r\) rises with temperature, so heating can change from suppressing nucleation to promoting it. When blocking is negligible, the change occurs at \(\varepsilon_r=E_d\), or

\[
k_A(E_d-E_A)=k_B(E_B-E_d).
\]

Inserting the rates and taking the logarithm gives, for \(E_A<E_d<E_B\) and a positive logarithm,

\[
T_{\min}=\frac{E_B-E_A}{k\ln\!\left[\dfrac{\nu_B(E_B-E_d)}{\nu_A(E_d-E_A)}\right]}.
\]

Here the argument is \(10^5\times0.35/0.25=1.4\times10^5\), with logarithm 11.85, and \(T_{\min}=588\) K. Direct minimization of the full rate, with blocking included, also gives 588 K. The rate there is 0.190 s\(^{-1}\), compared with 1.12 s\(^{-1}\) for channel A alone at 400 K.

Near 300 K channel B is negligible, since \(k_B/k_A\simeq8\times10^{-6}\). The two-channel rate therefore has a local maximum near 301 K and a local minimum near 588 K, and heating suppresses nucleation between them. If channel A is removed, heating promotes nucleation throughout.

## Molecules that move between cells

Physisorbed molecules may hop. Suppose that an occupied and a neighbouring empty cell exchange states at the same rate in either direction, and that all cells are identical and start empty. Try a joint probability that is a product of identical single-cell probabilities. The arrangements “occupied, empty” and “empty, occupied” then both have weight \(oe\), so hopping transfers equal probability both ways. The product remains a solution, and \(X\) is unchanged.

A ring of three cells tests this. With \(F=1\), \(k_d=3\), \(k_r=0.7\), hopping rate 50 and time 1 in common dimensionless units, the ring gives \(X=0.113028\), as does the single-cell formula. The argument does not cover cells with unequal wells or nuclei that capture passing molecules.

That second exclusion matters in later cycles. With an assumed hopping barrier of 0.10 eV and prefactor \(10^{12}\) s\(^{-1}\), a molecule at 400 K makes about 8500 hops before desorbing and spreads over about 53 nm. The mean nucleus spacing after the first pulse of channel A is about 2.5 nm. If a co-reactant makes the nuclei receptive again, molecules will readily reach them, and growth can no longer be calculated from isolated cells.

## How far the example can be trusted

The parameters are round model values, not computed or measured for any particular precursor and surface. The 301 K optimum of channel A belongs to these inputs and is not a recommended process temperature. The prefactor \(\nu_A=10^8\) s\(^{-1}\) is far below a typical attempt rate of about \(10^{13}\) s\(^{-1}\). It represents a rarely reached reactive configuration and keeps the example unsaturated. The size of the suppression depends on it: with \(\nu_A=10^{13}\) s\(^{-1}\), \(\kappa\) still peaks at 301 K but stays close to \(F\), falling only from \(7.9\times10^3\) to \(7.4\times10^3\) s\(^{-1}\) between 300 and 400 K. Precursor decomposition is left out, so the high-temperature end is the least secure.

Real planes break the assumption of identical cells through defects, edges and residues. If \(E_d\) has a Gaussian spread \(s\) while \(E_r\) stays fixed, molecules stay where they land and \(P\) is small, averaging \(e^{E_d/kT}\) multiplies \(P\) by \(e^{s^2/(2k^2T^2)}\). The logarithmic slope then gains \(-s^2/(kT)\). For \(s=0.05\) eV at 400 K, the full average raises \(P_A\) by a factor of 2.9 and changes its apparent energy from \(-0.25\) to \(-0.32\) eV. For isolated molecules, suppression becomes steeper, although more of them react. The count after a pulse need not follow, because deep wells can fill or saturate: in the example pulse at 400 K, the same spread raises \(X_A\) from 0.055 to 0.115 but changes its apparent energy only from \(-0.24\) to \(-0.23\) eV.

Other temperature dependences also shift the apparent energy. If \(\nu_d\propto T^n\), the derivative of \(\ln k_d\) gains \(n/T\), which adds \(nkT\) to the local desorption energy. For \(n=1\) and constant \(\nu_r\), channel A shifts by \(-0.034\) eV at 400 K; the same factor of \(T\) in \(\nu_r\) would cancel this shift. Letting the gas follow the surface temperature at fixed pressure shifts it by \(-0.017\) eV, because \(F\propto T^{-1/2}\). Trapping that halves between 400 and 500 K contributes an average of \(-0.12\) eV if \(k_d\) is left unchanged. Detailed balance, however, ties desorption to trapping: if \(k_d\propto\alpha\), the factor cancels from \(\kappa\simeq Fk_r/k_d\) when \(F,k_r\ll k_d\), and the shift vanishes. Where these shifts apply, each strengthens suppression in A; none alone reverses the \(+0.35\) eV trend of B.

Crowding can also matter. Take a mean-field attraction that deepens the well by \(0.05\,\theta\) eV. If it stabilizes the reaction's transition state equally, so that \(E_r\) is unchanged, the optimum moves only to 302 K, and the higher coverage raises the rate \(k_r\theta\) at 300 K from 7.6 to 13.9 s\(^{-1}\). If the transition state is not stabilized, \(E_r\) grows by the same amount, the optimum moves to 314 K, and the rate at 300 K falls to 3.4 s\(^{-1}\). A second layer bound by 0.45 eV, with the same desorption prefactor, would occupy a fraction below \(3\times10^{-4}\) at the optimum. At the optimum, molecules left at the end of the pulse add about 0.1% to the number reacted during it. On colder surfaces they matter more: during a 5 s purge they add about 8% at 260 K and 87% at 240 K, so the pulse formula alone no longer gives the final number of nuclei.

The choice of temperature follows from the measured trend only under stated conditions: nearly identical cells, unsaturated first pulses much longer than the filling time \(1/(F+K)\), a fixed trapping rate and little reaction during the purge. If such pulses yield fewer nuclei on heating, a colder surface helps until \(k_d(E_d-\varepsilon_r)\) has fallen to \(F\varepsilon_r\). If they yield more, then \(F\varepsilon_r>k_d(E_d-\varepsilon_r)\): either \(\varepsilon_r\) is at least \(E_d\), or arrivals are fast enough to outweigh the barrier difference. When \(\varepsilon_r\) lies just below \(E_d\), a coverage of a few per cent can be enough. Raising the pressure tests for blocking: \(\kappa\) hardly responds when \(F\gg K\), and grows in proportion to \(F\) when \(F\ll K\). The numerical output gives the rates and reacted fractions at the intermediate temperatures.

## Computed results

```
Desorption: barrier 0.65 eV, prefactor 1.0e+15 1/s
Channel A: barrier 0.40 eV, prefactor 1.0e+08 1/s
Channel B: barrier 1.00 eV, prefactor 1.0e+13 1/s
Pressure 0.010 Torr; gas temperature 300 K
Molecular mass 72 u; trapping probability 1.0
Cell density 3.0 1/nm^2; pulse 0.050 s
Impingement flux: 2.39e+04 1/(nm^2 s)
Trapping attempts per empty cell F: 7967 1/s
Rates in 1/s; theta (channel A) is a fraction
T=300 K: kd=1.204e+04, krA=1.907e+01, krB=1.588e-04, theta=3.979e-01
T=350 K: kd=4.369e+05, krA=1.739e+02, krB=3.987e-02, theta=1.790e-02
T=400 K: kd=6.462e+06, krA=9.125e+02, krB=2.515e+00, theta=1.231e-03
T=450 K: kd=5.252e+07, krA=3.313e+03, krB=6.317e+01, theta=1.517e-04
T=500 K: kd=2.807e+08, krA=9.293e+03, krB=8.326e+02, theta=2.838e-05
T=600 K: kd=3.469e+09, krA=4.367e+04, krB=3.984e+04, theta=2.296e-06
Reaction probability P and reacted fraction X (dimensionless)
T=300 K: PA=1.582e-03, XA=3.155e-01, PB=1.319e-08, XB=3.158e-06
T=350 K: PA=3.978e-04, XA=1.441e-01, PB=9.125e-08, XB=3.570e-05
T=400 K: PA=1.412e-04, XA=5.463e-02, PB=3.892e-07, XB=1.548e-04
T=450 K: PA=6.307e-05, XA=2.481e-02, PB=1.203e-06, XB=4.789e-04
T=500 K: PA=3.310e-05, XA=1.310e-02, PB=2.966e-06, XB=1.181e-03
T=600 K: PA=1.259e-05, XA=5.001e-03, PB=1.148e-05, XB=4.565e-03
Apparent energy at 400 K, A: -0.2492 eV
Apparent energy at 400 K, B: 0.3508 eV
Optimum temperature, A, formula: 300.69 K
Optimum of reacted fraction, A, numerical: 300.71 K
At optimum: theta=0.3842, X=0.3156 (fractions)
Optimum at ten times the pressure: 331.08 K
Isolated molecule, window 5.0 s: optimum 211.49 K, P=0.0689
Two channels, rate minimum, formula: 587.60 K
Two channels, rate minimum, numerical: 587.60 K
Two channels, rate at minimum: 0.1904 1/s
Ring with hopping X=0.11302778; single cell X=0.11302778
Lateral attraction 0.05 eV: optimum 302.1 K
Second layer (binding 0.45 eV) at optimum: fraction below 2.78e-04
Binding spread 0.05 eV at 400 K: P times 2.855
Apparent energy with that spread, A: -0.3211 eV
Desorption prefactor ~T: energy shift -0.0344 eV
Gas at surface temperature: energy shift -0.0173 eV
Trapping halved from 400 to 500 K: shift -0.1195 eV
Purge reaction / pulse reaction at optimum: 1.29e-03
Hop barrier 0.10 eV, prefactor 1.0e+12 1/s
At 400 K: hops before desorption 8.51e+03
At 400 K: diffusion length 53.2 nm, nucleus spacing 2.47 nm
```
